# Buckling of a clamped circular delamination in a compressed oxide scale: test program

```python
"""Buckling of a clamped circular delamination under equibiaxial compression.

Result under test:
    sigma_c = (j^2/12) * E/(1-nu^2) * (h/R)^2,   J1(j) = 0,  j = 3.8317
E, nu: film modulus and Poisson ratio; h: film thickness; R: radius of the
debonded disc; D: bending stiffness; sigma: compressive stress (positive).
Finite elements use lengths in R and line loads sigma*h in D/R^2, so that the
dimensionless buckling load is sigma*h*R^2/D. They contain no Bessel function.
"""
import numpy as np
from scipy.constants import giga, micro, milli
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import j0, j1, jn_zeros, jvp


def plate_matrices(nodes, n, nu, foundation=0.0):
    """Bending and load matrices for w(r) cos(n theta), outer end clamped.
    A foundation of the given stiffness acts only where r > 1."""
    size = 2 * len(nodes)
    bend, load = np.zeros((size, size)), np.zeros((size, size))
    points, weights = np.polynomial.legendre.leggauss(6)
    for e in range(len(nodes) - 1):
        L = nodes[e + 1] - nodes[e]
        dofs = np.ix_(range(2*e, 2*e + 4), range(2*e, 2*e + 4))
        for t, wt in zip((points + 1) / 2, weights / 2):
            r = nodes[e] + L * t
            w = np.array([1 - 3*t**2 + 2*t**3, L*(t - 2*t**2 + t**3),
                          3*t**2 - 2*t**3, L*(t**3 - t**2)])
            dw = np.array([-6*t + 6*t**2, L*(1 - 4*t + 3*t**2),
                           6*t - 6*t**2, L*(3*t**2 - 2*t)]) / L
            ddw = np.array([-6 + 12*t, L*(-4 + 6*t),
                            6 - 12*t, L*(6*t - 2)]) / L**2
            hoop = dw / r - n**2 * w / r**2
            twist = n * (dw / r - w / r**2)
            cross = np.outer(ddw, hoop)
            energy = (np.outer(ddw, ddw) + np.outer(hoop, hoop)
                      + nu * (cross + cross.T)
                      + 2 * (1 - nu) * np.outer(twist, twist))
            if r > 1:
                energy = energy + foundation * np.outer(w, w)
            bend[dofs] += wt * L * r * energy
            load[dofs] += wt * L * r * (np.outer(dw, dw)
                                        + n**2 * np.outer(w, w) / r**2)
    centre_fixed = {0: [1], 1: [0]}.get(n, [0, 1])
    free = [i for i in range(size - 2) if i not in centre_fixed]
    return bend[np.ix_(free, free)], load[np.ix_(free, free)], free


def lowest_load(bend, load):
    values, vectors = eigh(load, bend)
    return 1 / values[-1], vectors[:, -1]


def biaxial_stress(E, nu, strain_x, strain_y):
    """Plane-stress Hooke's law, solved from the compliance matrix."""
    compliance = np.array([[1, -nu], [-nu, 1]]) / E
    return np.linalg.solve(compliance, [strain_x, strain_y])


# Rough typical values: alumina scale on a FeCrAl-type alloy
E, nu = 380 * giga, 0.25
E_metal, nu_metal = 200 * giga, 0.30
alpha_oxide, alpha_metal = 8.5e-6, 15e-6
cooling = 1000.0
h, metal_thickness = 3 * micro, 1 * milli
growth_stress = 0.5 * giga

# Prestress and bending stiffness
strain = (alpha_metal - alpha_oxide) * cooling
sigma = E * strain / (1 - nu)
assert np.allclose(biaxial_stress(E, nu, strain, strain), sigma)
D = E * h**3 / (12 * (1 - nu**2))
zs, ws = np.polynomial.legendre.leggauss(8)
moment = sum(wt * h/2 * (z*h/2) * biaxial_stress(E, nu, z*h/2, 0)[0]
             for z, wt in zip(zs, ws))
assert abs(moment / D - 1) < 1e-10

# Buckling loads for three angular orders and several Poisson ratios
nodes = np.linspace(0, 1, 61)
fe_loads = []
for n in range(3):
    bessel_load = jn_zeros(n + 1, 1)[0]**2
    for trial_nu in (0.0, nu, 0.45):
        found, _ = lowest_load(*plate_matrices(nodes, n, trial_nu)[:2])
        assert abs(found / bessel_load - 1) < 1e-4
        if trial_nu == nu:
            fe_loads.append(found)
assert fe_loads[0] < fe_loads[1] < fe_loads[2]
j = jn_zeros(1, 1)[0]
coefficient = j**2 / 12

# Mode shape, its sign, and a hand-sized trial function
bend, load, free = plate_matrices(nodes, 0, nu)
_, mode = lowest_load(bend, load)


def nodal_vector(values, slopes):
    return np.column_stack([values, slopes]).ravel()[free]


bessel_mode = nodal_vector(j0(j*nodes) - j0(j), -j * j1(j*nodes))
mode_error = np.max(np.abs(mode/mode[0] - bessel_mode/bessel_mode[0]))
assert mode_error < 1e-3
full_mode = np.zeros(2 * len(nodes))
full_mode[free] = mode / mode[0]
assert np.all(full_mode[0:-2:2] > 0)
trial = nodal_vector((1 - nodes**2)**2, -4 * nodes * (1 - nodes**2))
trial_load = (trial @ bend @ trial) / (trial @ load @ trial)
assert abs(trial_load - 16) < 1e-3 and trial_load > fe_loads[0]

# Linear growth of a tiny initial lift that has the shape of the mode.
# Mid-plane stretching, left out here, slows the growth of larger lifts, and
# the closer the stress is to sigma_c, the smaller the lift has to be.
amplification = {}
for fraction in (0.5, 0.9):
    N = fraction * j**2
    extra = np.linalg.solve(bend - N*load, N * load @ bessel_mode)
    amplification[fraction] = 1 + extra[0] / bessel_mode[0]
    assert abs(amplification[fraction] * (1 - fraction) - 1) < 2e-3


# Critical stress, critical radius, and cooling needed by given cavities
def critical_stress(R, modulus=E):
    return coefficient * modulus / (1 - nu**2) * (h / R)**2


R_c = h * np.sqrt(coefficient / ((1 + nu) * strain))
assert abs(fe_loads[0] * moment / (h * R_c**2) / sigma - 1) < 1e-4
cavities = []
for R in np.array([30, 40, 60, 100]) * micro:
    needed = coefficient * (h/R)**2 / ((1 + nu)*(alpha_metal - alpha_oxide))
    for modulus in (E, 0.8 * E):
        e = (alpha_metal - alpha_oxide) * needed
        stress = biaxial_stress(modulus, nu, e, e)[0]
        assert abs(stress / critical_stress(R, modulus) - 1) < 1e-10
    cavities.append((R, critical_stress(R), needed))

# Rim rotation: estimated foundation = half film thickness + half-space.
# It resists only vertical motion. The metal also holds the film sideways,
# which hinders rotation, so the decay length comes out about 60 percent too
# long. Full elasticity at R_c corresponds to about 0.68 h, a soft/clamped
# stress ratio of about 0.90 and a critical radius of about 34.8 um.
plane_ratio = (E / (1 - nu**2)) / (E_metal / (1 - nu_metal**2))
b = brentq(lambda x: x**4/3 - 1/(0.5 + 2*plane_ratio/x), 0.1, 3)
decay_length = h / b


def soft_rim_root(a):
    return brentq(lambda k: j1(k) + a * k * jvp(1, k), 1.9, 3.84)


soft_ratio = (soft_rim_root(decay_length / R_c) / j)**2
outer = np.linspace(1, 1 + 15*h/R_c, 61)[1:]
soft_bend, soft_load, _ = plate_matrices(
    np.concatenate([nodes, outer]), 0, nu, 4 * (R_c / decay_length)**4)
soft_fe_ratio = lowest_load(soft_bend, soft_load)[0] / j**2
# The formula drops ring curvature and the load in the attached film, which
# alter the decay length by several percent: hence the 3 percent tolerance.
assert abs(soft_fe_ratio / soft_ratio - 1) < 0.03
R_soft = brentq(lambda R: soft_rim_root(decay_length/R)**2 * D/(h*R**2)
                - sigma, 0.6 * R_c, R_c)

# Transverse shear: independent polynomials for rotation and slope
shear_modulus = E / (2 * (1 + nu))
S = 5/6 * shear_modulus * h * R_c**2 / D
xs, wx = np.polynomial.legendre.leggauss(30)
xs, wx = (xs + 1) / 2, wx / 2
rot = np.array([xs**(2*i+1) - xs**(2*i+3) for i in range(5)])
drot = np.array([(2*i+1)*xs**(2*i) - (2*i+3)*xs**(2*i+2) for i in range(5)])
slope = np.array([xs**(2*i+1) for i in range(6)])
weight = wx * xs
K = np.zeros((11, 11))
K[:5, :5] = (drot*weight) @ drot.T + (rot*weight/xs**2) @ rot.T
both = np.vstack([rot, slope])
K += S * (both * weight) @ both.T
G = np.zeros((11, 11))
G[5:, 5:] = (slope * weight) @ slope.T
shear_ratio = lowest_load(K, G)[0] / j**2
assert abs(shear_ratio * (1 + j**2 / S) - 1) < 1e-4

# Finite metal sheet, oxide on both faces: force balance and equal strain
B_oxide, B_metal = E / (1 - nu), E_metal / (1 - nu_metal)
balance = np.array([[2*h/metal_thickness, -1], [1, B_oxide/B_metal]])
oxide_stress = np.linalg.solve(balance, [0, B_oxide * strain])[0]
sheet_ratio = 1 / (1 + 2*h*B_oxide / (metal_thickness*B_metal))
assert abs(oxide_stress / sigma / sheet_ratio - 1) < 1e-10
R_growth = R_c * np.sqrt(sigma / (sigma + growth_stress))
assert abs(critical_stress(R_growth) / (sigma + growth_stress) - 1) < 1e-10

print("INPUTS (rough typical values)")
print(f"oxide modulus = {E/giga:.0f} GPa, Poisson ratio = {nu:.2f}")
print(f"metal modulus = {E_metal/giga:.0f} GPa, Poisson = {nu_metal:.2f}")
print(f"expansion of oxide = {alpha_oxide/micro:.1f} ppm/K")
print(f"expansion of metal = {alpha_metal/micro:.1f} ppm/K")
print(f"cooling = {cooling:.0f} K")
print(f"oxide thickness = {h/micro:.1f} um")
print(f"metal thickness = {metal_thickness/milli:.1f} mm")
print(f"growth stress = {growth_stress/giga:.1f} GPa")
print("BUCKLING LOADS sigma h R^2/D (dimensionless)")
for n in range(3):
    root = jn_zeros(n + 1, 1)[0]
    print(f"n={n}: Bessel root {root:.4f}, its square {root**2:.4f}, "
          f"finite elements {fe_loads[n]:.4f}")
print(f"coefficient j^2/12 = {coefficient:.4f}")
print(f"finite-element coefficient = {fe_loads[0]/12:.4f}")
print(f"load from trial shape = {trial_load:.4f}")
print(f"coefficient from trial shape = {trial_load/12:.4f}")
print(f"J0(j) = {j0(j):.4f}")
print(f"largest mode-shape difference = {mode_error:.1e} of centre height")
print("EXAMPLE")
print(f"mismatch strain = {100*strain:.3f} percent")
print(f"thermal stress = {sigma/giga:.3f} GPa")
print(f"bending stiffness D = {D/micro:.3f} uN m")
print(f"critical radius / thickness = {R_c/h:.2f}")
print(f"critical radius = {R_c/micro:.2f} um")
for R, stress, needed in cavities:
    print(f"R = {R/micro:.0f} um: critical stress {stress/giga:.3f} GPa, "
          f"cooling needed {needed:.0f} K")
print("NEGLECTED EFFECTS (at the critical radius)")
print(f"plane-strain modulus ratio oxide/metal = {plane_ratio:.3f}")
print(f"rim decay length / thickness (too long) = {decay_length/h:.3f}")
print(f"rim decay length (too long) = {decay_length/micro:.2f} um")
print(f"soft/clamped stress, rim formula (too low) = {soft_ratio:.3f}")
print(f"soft/clamped stress, finite elements (too low) = {soft_fe_ratio:.3f}")
print(f"first-order estimate 1-2l/R = {1-2*decay_length/R_c:.3f}")
print(f"critical radius with soft rim (too low) = {R_soft/micro:.2f} um")
print(f"oxide shear modulus = {shear_modulus/giga:.1f} GPa")
print(f"stress drop from shear = {100*(1-shear_ratio):.2f} percent")
print(f"stress drop from finite metal = {100*(1-sheet_ratio):.2f} percent")
print(f"critical radius with growth stress = {R_growth/micro:.2f} um")
for fraction, factor in amplification.items():
    print(f"tiny lift grows at {fraction:.1f} sigma_c by {factor:.2f} times")
print("no test failed")
```

Printed output:

```
INPUTS (rough typical values)
oxide modulus = 380 GPa, Poisson ratio = 0.25
metal modulus = 200 GPa, Poisson = 0.30
expansion of oxide = 8.5 ppm/K
expansion of metal = 15.0 ppm/K
cooling = 1000 K
oxide thickness = 3.0 um
metal thickness = 1.0 mm
growth stress = 0.5 GPa
BUCKLING LOADS sigma h R^2/D (dimensionless)
n=0: Bessel root 3.8317, its square 14.6820, finite elements 14.6820
n=1: Bessel root 5.1356, its square 26.3746, finite elements 26.3746
n=2: Bessel root 6.3802, its square 40.7065, finite elements 40.7065
coefficient j^2/12 = 1.2235
finite-element coefficient = 1.2235
load from trial shape = 16.0000
coefficient from trial shape = 1.3333
J0(j) = -0.4028
largest mode-shape difference = 4.9e-07 of centre height
EXAMPLE
mismatch strain = 0.650 percent
thermal stress = 3.293 GPa
bending stiffness D = 0.912 uN m
critical radius / thickness = 12.27
critical radius = 36.81 um
R = 30 um: critical stress 4.959 GPa, cooling needed 1506 K
R = 40 um: critical stress 2.790 GPa, cooling needed 847 K
R = 60 um: critical stress 1.240 GPa, cooling needed 376 K
R = 100 um: critical stress 0.446 GPa, cooling needed 136 K
NEGLECTED EFFECTS (at the critical radius)
plane-strain modulus ratio oxide/metal = 1.844
rim decay length / thickness (too long) = 1.113
rim decay length (too long) = 3.34 um
soft/clamped stress, rim formula (too low) = 0.839
soft/clamped stress, finite elements (too low) = 0.840
first-order estimate 1-2l/R = 0.819
critical radius with soft rim (too low) = 33.44 um
oxide shear modulus = 152.0 GPa
stress drop from shear = 2.53 percent
stress drop from finite metal = 1.05 percent
critical radius with growth stress = 34.30 um
tiny lift grows at 0.5 sigma_c by 2.00 times
tiny lift grows at 0.9 sigma_c by 10.00 times
no test failed
```
